# Fastest Decay in a Franz Gap with Unequal Edge Masses: test program

```python
"""
Result under test: Franz's gap dispersion
    1/kappa^2 = 1/(2 m_c (Eg-x)) + 1/(2 m_v x)
has its largest kappa at x = Eg sqrt(m_c)/(sqrt(m_c)+sqrt(m_v)),
which lies closer to the band edge with the heavier mass.

x: energy above the valence edge; Eg: gap; m_c, m_v: edge masses.
kappa: amplitude decay constant. Internal units: Hartree atomic units.
The independent road is a k.p Hamiltonian H0 + k H1 + k^2 H2, whose
imaginary wavevectors are found by an eigenvalue calculation.
remote_c, remote_v: diagonal k^2 coefficients from the free-electron term
and all other bands; remote_v enters with a minus sign.
coupling_sq: square of the conduction-valence momentum coupling.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9


def franz_kappa(x, gap, m_c, m_v):
    return (1 / (2 * m_c * (gap - x)) + 1 / (2 * m_v * x)) ** -0.5


def fastest_energy(gap, m_c, m_v):
    return gap * np.sqrt(m_c) / (np.sqrt(m_c) + np.sqrt(m_v))


def largest_kappa(gap, m_c, m_v):
    return np.sqrt(2 * gap) / (1 / np.sqrt(m_c) + 1 / np.sqrt(m_v))


def two_band(gap, coupling_sq, remote_c, remote_v):
    p = np.sqrt(coupling_sq)
    return (np.diag([gap, 0.0]), np.array([[0.0, p], [p, 0.0]]),
            np.diag([remote_c, -remote_v]))


def three_band(gap, split, coupling_sq, remote_c, remote_v):
    """Conduction, light-hole and split-off states for k along [001].

    Simplified model: the valence k^2 term acts on the light hole alone,
    which a cubic p-orbital Hamiltonian does not allow. Shifts and lengths
    found with it are not quantitative values for GaAs.
    """
    a, b = np.sqrt(2 * coupling_sq / 3), np.sqrt(coupling_sq / 3)
    h1 = np.array([[0.0, a, b], [a, 0.0, 0.0], [b, 0.0, 0.0]])
    return (np.diag([gap, 0.0, -split]), h1,
            np.diag([remote_c, -remote_v, 0.0]))


def fitted_parameters(gap, split, m_c, m_v, scale=1.0):
    """Three-band parameters that retain the two chosen edge masses."""
    coupling_sq = scale * 3 * gap / (4 * m_v)
    remote_v = (1 - scale) / (2 * m_v)
    remote_c = (1 / (2 * m_c) - 2 * coupling_sq / (3 * gap)
                - coupling_sq / (3 * (gap + split)))
    return coupling_sq, remote_c, remote_v


def kp_kappa(x, model):
    """Slowest decay; eigenvalues are inverse wavevectors 1/k."""
    h0, h1, h2 = model
    n = len(h0)
    inverse = np.linalg.inv(h0 - x * np.eye(n))
    companion = np.block([[np.zeros((n, n)), np.eye(n)],
                          [-inverse @ h2, -inverse @ h1]])
    values = np.linalg.eigvals(companion)
    slowest = values[np.argmax(abs(values))]
    assert abs(slowest.real) < 1e-6 * abs(slowest)
    return 1 / abs(slowest)


def numerical_maximum(function, gap):
    found = minimize_scalar(lambda u: -function(u * gap),
                            bounds=(1e-4, 1 - 1e-4), method="bounded",
                            options={"xatol": 1e-10})
    assert found.success
    return found.x * gap, -found.fun


def measured_masses(model, step=1e-4):
    """Edge masses from finite differences of the real bands."""
    h0, h1, h2 = model
    start = np.linalg.eigvalsh(h0)
    moved = np.linalg.eigvalsh(h0 + step * h1 + step**2 * h2)
    return (step**2 / (2 * (moved[-1] - start[-1])),
            -step**2 / (2 * (moved[-2] - start[-2])))


# Franz's form and its maximum against the two-band eigenvalue problem.
test_gap = 0.05
worst_dispersion = 0.0
ratio_results = []
for m_c, m_v in [(0.1, 0.1), (0.1, 0.2), (0.1, 0.4), (0.1, 0.9), (0.5, 0.08)]:
    heavy = max(m_c, m_v)
    model = two_band(test_gap, test_gap / (2 * heavy),
                     1 / (2 * m_c) - 1 / (2 * heavy),
                     1 / (2 * m_v) - 1 / (2 * heavy))
    assert np.allclose(measured_masses(model), (m_c, m_v), rtol=1e-5)
    for u in np.linspace(0.02, 0.98, 49):
        x = u * test_gap
        error = abs(kp_kappa(x, model) / franz_kappa(x, test_gap, m_c, m_v) - 1)
        worst_dispersion = max(worst_dispersion, error)
    x_num, k_num = numerical_maximum(lambda e: kp_kappa(e, model), test_gap)
    assert abs(x_num - fastest_energy(test_gap, m_c, m_v)) < 1e-5 * test_gap
    assert abs(k_num / largest_kappa(test_gap, m_c, m_v) - 1) < 1e-8
    flat = (np.sqrt(m_c) + np.sqrt(m_v)) / np.sqrt(2 * (m_c + m_v))
    assert abs(kp_kappa(test_gap / 2, model) / k_num - flat) < 1e-8
    if m_c != m_v:
        assert (x_num > test_gap / 2) == (m_c > m_v)
    ratio_results.append((m_v / m_c, x_num / test_gap))
assert worst_dispersion < 1e-8

# Full two-band equation with both remote terms present.
full_results = []
for p2, a, b in [(0.3, 3.0, 0.5), (0.3, -1.0, 2.0), (0.3, 0.5, 4.0),
                 (0.01, 2.0, 6.0)]:
    model = two_band(test_gap, p2, a, b)
    m_c, m_v = measured_masses(model)
    x_num, k_num = numerical_maximum(lambda e: kp_kappa(e, model), test_gap)
    predicted_shift = k_num**2 * (1 / m_v - 1 / m_c) / 4
    assert abs(x_num - test_gap / 2 - predicted_shift) < 1e-5 * test_gap
    assert (x_num > test_gap / 2) == (m_c > m_v)
    full_results.append((m_v / m_c, x_num / test_gap,
                         fastest_energy(test_gap, m_c, m_v) / test_gap))

# Rough values in the regime of GaAs, with the [001] light-hole mass.
gap_ev, split_ev, m_c, m_v, m_hh = 1.4, 0.34, 0.07, 0.09, 0.35
cold_gap_ev, field_mv_cm, depth_nm = 1.5, 0.15, 3.0
gap, split = gap_ev / HARTREE_EV, split_ev / HARTREE_EV
x_star, k_star = numerical_maximum(
    lambda e: franz_kappa(e, gap, m_c, m_v), gap)
assert abs(x_star - fastest_energy(gap, m_c, m_v)) < 1e-6 * gap
assert abs(k_star / largest_kappa(gap, m_c, m_v) - 1) < 1e-10
length_nm = BOHR_NM / k_star
k_mid = franz_kappa(gap / 2, gap, m_c, m_v)

# Three-band model, with finite spin-orbit splitting.
parameters = fitted_parameters(gap, split, m_c, m_v)
model3 = three_band(gap, split, *parameters)
assert np.allclose(measured_masses(model3), (m_c, m_v), rtol=1e-5)
x_three, k_three = numerical_maximum(lambda e: kp_kappa(e, model3), gap)

# Large splitting must restore Franz's result if the split-off band is the cause.
far = 1e4 * gap
far_model = three_band(gap, far, *fitted_parameters(gap, far, m_c, m_v))
x_far, k_far = numerical_maximum(lambda e: kp_kappa(e, far_model), gap)
assert abs(x_far - x_star) < 1e-3 * gap
assert abs(k_far / k_star - 1) < 1e-3

# Eight spin-orbitals: s, p_x, p_y, p_z with spin-orbit coupling, k along z.
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
orbit_spin = sum(np.kron(-1j * levi[i], spin[i]) for i in range(3))
wave = 0.02
eight = np.zeros((8, 8), dtype=complex)
eight[:2, :2] = gap * np.eye(2)
eight[2:, 2:] = (2 * split / 3) * orbit_spin - (split / 3) * np.eye(6)
for s in range(2):
    eight[s, 6 + s] = eight[6 + s, s] = np.sqrt(parameters[0]) * wave
small = three_band(gap, split, parameters[0], 0.0, 0.0)
three_levels = np.linalg.eigvalsh(small[0] + wave * small[1])
expected = np.sort(np.concatenate([np.repeat(three_levels, 2), [0.0, 0.0]]))
assert np.allclose(np.linalg.eigvalsh(eight), expected, atol=1e-12)

coupling_scan = []
for scale in (0.9, 1.0, 1.1):
    values = fitted_parameters(gap, split, m_c, m_v, scale)
    trial = three_band(gap, split, *values)
    assert np.allclose(measured_masses(trial), (m_c, m_v), rtol=1e-5)
    x_trial, k_trial = numerical_maximum(lambda e: kp_kappa(e, trial), gap)
    coupling_scan.append((2 * values[0] * HARTREE_EV, x_trial * HARTREE_EV,
                          BOHR_NM / k_trial))

cold_gap = cold_gap_ev / HARTREE_EV
cold_model = three_band(cold_gap, split, *parameters)
x_cold, k_cold = numerical_maximum(lambda e: kp_kappa(e, cold_model), cold_gap)
heavy_hole_nm = BOHR_NM / np.sqrt(2 * m_hh * x_star)
wrong_x = fastest_energy(gap, m_c, m_hh)
drop_mev = field_mv_cm * 0.1 * length_nm * 1000

print(f"Franz vs two-band k.p, largest relative error: {worst_dispersion:.1e}")
for ratio, position in ratio_results:
    print(f"m_v/m_c = {ratio:.2f}: fastest decay at x/Eg = {position:.4f}")
print("Both remote terms kept (full two-band model / Franz):")
for ratio, full, franz in full_results:
    print(f"  m_v/m_c = {ratio:.3f}: x/Eg = {full:.4f} / {franz:.4f}")
print("Example: rough values in the GaAs regime")
print(f"Gap: {gap_ev:.2f} eV; split-off energy: {split_ev:.2f} eV")
print(f"Conduction and light-hole masses: {m_c:.3f}, {m_v:.3f} electron masses")
print(f"Fastest decay, above valence edge: {x_star * HARTREE_EV:.4f} eV")
print(f"Distance below conduction edge: {(gap - x_star) * HARTREE_EV:.4f} eV")
print(f"Shift from midgap: {(x_star - gap / 2) * HARTREE_EV * 1000:.1f} meV")
print(f"Largest kappa: {k_star / BOHR_NM:.4f} 1/nm")
print(f"Shortest amplitude decay length: {length_nm:.4f} nm")
print(f"Shortest density decay length: {length_nm / 2:.4f} nm")
print(f"Amplitude decay length at midgap: {BOHR_NM / k_mid:.4f} nm")
print(f"Midgap kappa / largest kappa: {k_mid / k_star:.5f}")
print(f"Density left at {depth_nm:.1f} nm, fastest energy: "
      f"{np.exp(-2 * k_star * depth_nm / BOHR_NM):.5f}")
print(f"Density left at {depth_nm:.1f} nm, midgap: "
      f"{np.exp(-2 * k_mid * depth_nm / BOHR_NM):.5f}")
print("With split-off band and flat heavy-hole band, same edge masses:")
print(f"  fastest energy: {x_three * HARTREE_EV:.4f} eV")
print(f"  shift from midgap: {(x_three - gap / 2) * HARTREE_EV * 1000:.1f} meV")
print(f"  amplitude decay length: {BOHR_NM / k_three:.4f} nm")
print(f"  decay length change from Franz: {100 * (k_star / k_three - 1):.2f} %")
print(f"Very large splitting: fastest energy {x_far * HARTREE_EV:.4f} eV")
print("Coupling energy scan in the three-band model:")
for energy, position, length in coupling_scan:
    print(f"  {energy:.2f} eV: x = {position:.4f} eV, length = {length:.4f} nm")
print(f"Low-temperature gap (rough): {cold_gap_ev:.2f} eV")
print(f"  three-band fastest energy: {x_cold * HARTREE_EV:.4f} eV")
print(f"  three-band amplitude decay length: {BOHR_NM / k_cold:.4f} nm")
print(f"Contact field (rough): {field_mv_cm:.2f} MV/cm")
print(f"  potential-energy change over one decay length: {drop_mev:.1f} meV")
print(f"Heavy-hole mass along [001] (rough): {m_hh:.2f} electron masses")
print(f"  heavy-hole amplitude length at x*, one-band parabola: {heavy_hole_nm:.4f} nm")
print(f"  Franz energy if this mass is wrongly used: {wrong_x * HARTREE_EV:.4f} eV")
print("all tests passed")
```

Running it gives:

```
Franz vs two-band k.p, largest relative error: 1.1e-15
m_v/m_c = 1.00: fastest decay at x/Eg = 0.5000
m_v/m_c = 2.00: fastest decay at x/Eg = 0.4142
m_v/m_c = 4.00: fastest decay at x/Eg = 0.3333
m_v/m_c = 9.00: fastest decay at x/Eg = 0.2500
m_v/m_c = 0.16: fastest decay at x/Eg = 0.7143
Both remote terms kept (full two-band model / Franz):
  m_v/m_c = 1.385: x/Eg = 0.4591 / 0.4594
  m_v/m_c = 0.625: x/Eg = 0.5578 / 0.5585
  m_v/m_c = 0.650: x/Eg = 0.5541 / 0.5536
  m_v/m_c = 0.355: x/Eg = 0.6825 / 0.6267
Example: rough values in the GaAs regime
Gap: 1.40 eV; split-off energy: 0.34 eV
Conduction and light-hole masses: 0.070, 0.090 electron masses
Fastest decay, above valence edge: 0.6561 eV
Distance below conduction edge: 0.7439 eV
Shift from midgap: -43.9 meV
Largest kappa: 0.8522 1/nm
Shortest amplitude decay length: 1.1734 nm
Shortest density decay length: 0.5867 nm
Amplitude decay length at midgap: 1.1757 nm
Midgap kappa / largest kappa: 0.99804
Density left at 3.0 nm, fastest energy: 0.00602
Density left at 3.0 nm, midgap: 0.00608
With split-off band and flat heavy-hole band, same edge masses:
  fastest energy: 0.6849 eV
  shift from midgap: -15.1 meV
  amplitude decay length: 1.2431 nm
  decay length change from Franz: 5.94 %
Very large splitting: fastest energy 0.6561 eV
Coupling energy scan in the three-band model:
  21.00 eV: x = 0.6795 eV, length = 1.2301 nm
  23.33 eV: x = 0.6849 eV, length = 1.2431 nm
  25.67 eV: x = 0.6906 eV, length = 1.2544 nm
Low-temperature gap (rough): 1.50 eV
  three-band fastest energy: 0.7361 eV
  three-band amplitude decay length: 1.1618 nm
Contact field (rough): 0.15 MV/cm
  potential-energy change over one decay length: 17.6 meV
Heavy-hole mass along [001] (rough): 0.35 electron masses
  heavy-hole amplitude length at x*, one-band parabola: 0.4073 nm
  Franz energy if this mass is wrongly used: 0.4326 eV
all tests passed
```
